# Heating across the Mott line: double occupancy, spin entropy and slope: verification in Python

```python
"""
Result under test: on the first-order line between a correlated metal (M)
and a paramagnetic Mott insulator (I) of the half-filled Hubbard model,
    dU_c/dT = -(S_I - S_M) / (D_M - D_I),
which is negative when the insulator keeps its spin entropy.
U: on-site repulsion, T: temperature, S: entropy per site,
D: double occupancy per site, B: half-width of a semicircular band.
Two descriptions are used:
 (a) Gutzwiller quasiparticles against free local moments, in eV and K;
 (b) a self-energy functional with one correlated and one bath site,
     in units B = k_B = 1, where both phases emerge as minima.
"""
from functools import lru_cache
import numpy as np
from scipy.constants import k as K_JOULE, e as E_CHARGE
from scipy.optimize import brentq, minimize_scalar

KB = K_JOULE / E_CHARGE          # eV/K
LN2 = np.log(2.0)

# ---------- fermion operators for two sites (A up, A down, B up, B down)
LOWER = np.array([[0.0, 1.0], [0.0, 0.0]])
PARITY = np.diag([1.0, -1.0])


def fermion_operators(modes):
    result = []
    for j in range(modes):
        op = np.eye(1)
        for i in range(modes):
            factor = PARITY if i < j else LOWER if i == j else np.eye(2)
            op = np.kron(op, factor)
        result.append(op)
    return result


OPS = fermion_operators(4)
NUM = [c.T @ c for c in OPS]
ONE = np.eye(16)
HOP = sum(OPS[s].T @ OPS[s + 2] + OPS[s + 2].T @ OPS[s] for s in (0, 1))
INT_A = (NUM[0] - ONE / 2) @ (NUM[1] - ONE / 2)
INT_B = (NUM[2] - ONE / 2) @ (NUM[3] - ONE / 2)
DOUBLE = NUM[0] @ NUM[1] + NUM[2] @ NUM[3]


def dimer_thermo(t, U, T):
    """Entropy and double occupancy per site of a Hubbard dimer.

    Exact in the grand-canonical ensemble at half filling (mu = U/2).
    """
    energy, vec = np.linalg.eigh(-t * HOP + U * (INT_A + INT_B))
    boltz = np.exp(-(energy - energy[0]) / T)
    Z = boltz.sum()
    p = boltz / Z
    entropy = np.log(Z) + p @ (energy - energy[0]) / T
    double = p @ np.einsum("ij,ik,kj->j", vec, DOUBLE, vec)
    return entropy / 2, double / 2


# Exact thermodynamic identity dS/dU = -dD/dT
step = 1e-4
dS_dU = (dimer_thermo(1, 4 + step, 0.5)[0]
         - dimer_thermo(1, 4 - step, 0.5)[0]) / (2 * step)
dD_dT = (dimer_thermo(1, 4, 0.5 + step)[1]
         - dimer_thermo(1, 4, 0.5 - step)[1]) / (2 * step)
assert abs(dS_dU + dD_dT) < 1e-6
assert abs(dS_dU) > 1e-3

# Local-moment entropy, its first exchange correction, and its quenching
t_small, U_unit, T_mid = 0.02, 1.0, 0.016
J_small = 4 * t_small**2 / U_unit
S_plateau = dimer_thermo(t_small, U_unit, T_mid)[0]
S_quenched = dimer_thermo(t_small, U_unit, J_small / 20)[0]
predicted_loss = 3 / 64 * (J_small / T_mid)**2
assert abs((LN2 - S_plateau) / predicted_loss - 1) < 0.06
assert S_quenched < 1e-3

# ---------- (a) Gutzwiller metal against free local moments
# Free moments are an assumption. With only a few neighbours, the exchange
# implied by B and U below exceeds k_B T, quenches much of the spin entropy
# and can reverse the slope.
B = 1.25                         # eV, rough scale for Cr-doped V2O3
U_EXAMPLE = 3.65                 # eV
nodes = 400
theta = np.arange(1, nodes + 1) * np.pi / (nodes + 1)
EPS = B * np.cos(theta)
WEIGHT = 2 / (nodes + 1) * np.sin(theta)**2
E0 = 4 * B / (3 * np.pi)
U_BR = 8 * E0
assert abs(WEIGHT @ np.abs(EPS) / E0 - 1) < 1e-4


def hopping_factor(d):
    return 8 * d * (1 - 2 * d)


# Hopping factor from the local density matrix, by explicit trace
c_up = fermion_operators(2)[0]
for d_test in (0.03, 0.11, 0.25):
    root = np.diag(np.sqrt([d_test, 0.5 - d_test,
                            0.5 - d_test, d_test]))
    amplitude = np.trace(root @ c_up.T @ root @ c_up) / 0.5
    assert abs(amplitude**2 - hopping_factor(d_test)) < 1e-12

D_GRID = np.geomspace(0.25, 1e-4, 400)


def band_force(d, T):
    """Minus the derivative of the band free energy with respect to d."""
    d = np.atleast_1d(d)
    x = hopping_factor(d)[:, None] * EPS / (2 * KB * T)
    return 8 * (1 - 4 * d) * (np.tanh(x) @ (WEIGHT * EPS))


@lru_cache(maxsize=None)
def force_table(T):
    return band_force(D_GRID, T)


def metal_state(U, T):
    """Metallic local minimum: free energy, entropy/k_B, d, q."""
    above = force_table(T) > U
    assert above.any(), "no metallic minimum"
    i = int(np.argmax(above))
    d = brentq(lambda v: U - band_force(v, T)[0],
               D_GRID[i], D_GRID[i - 1], xtol=1e-13)
    q = hopping_factor(d)
    x = q * EPS / (2 * KB * T)
    free = U * d - 2 * KB * T * (WEIGHT @ np.logaddexp(x, -x))
    # Fermi-gas entropy from occupations f and 1-f, both spins
    log_f = -np.logaddexp(0, 2 * x)
    log_h = -np.logaddexp(0, -2 * x)
    entropy = -2 * WEIGHT @ (np.exp(log_f) * log_f
                             + np.exp(log_h) * log_h)
    return free, entropy, d, q


def free_gap(U, T):
    """F_M - F_I: negative when the metal is stable."""
    return metal_state(U, T)[0] + KB * T * LN2


def line_U(T):
    return brentq(lambda U: free_gap(U, T), 0.5 * U_BR,
                  0.9999 * force_table(T).max(), xtol=1e-12)


T_star = brentq(lambda T: free_gap(U_EXAMPLE, T), 100, 250, xtol=1e-8)
F_star, S_metal, d_metal, q_metal = metal_state(U_EXAMPLE, T_star)
gap_cold = free_gap(U_EXAMPLE, T_star - 30)
gap_hot = free_gap(U_EXAMPLE, T_star + 30)
assert gap_cold < 0 < gap_hot
slope_line = (line_U(T_star + 1) - line_U(T_star - 1)) / 2
slope_clapeyron = -KB * (LN2 - S_metal) / d_metal
assert abs(slope_line / slope_clapeyron - 1) < 2e-3
assert slope_line < 0 and S_metal < LN2

# Low-temperature entropy and square-root law
T_low = 5.0
U_low = line_U(T_low)
root_law = np.sqrt(KB * T_low * LN2 / E0)
assert abs((1 - U_low / U_BR) / root_law - 1) < 0.03
S_cold, _, q_cold = metal_state(3.0, 20.0)[1:]
S_linear = 4 * np.pi * KB * 20.0 / (3 * B * q_cold)
assert abs(S_cold / S_linear - 1) < 0.01

# ---------- (b) two-site self-energy functional, B = k_B = 1
N_FREQ = 300
leg_x, leg_w = np.polynomial.legendre.leggauss(24)
leg_x, leg_w = (leg_x + 1) / 2, leg_w / 2


def grand_potential(V, U, T):
    energy, vec = np.linalg.eigh(U * INT_A + V * HOP)
    boltz = np.exp(-(energy - energy[0]) / T)
    Z = boltz.sum()
    p = boltz / Z
    strength = (vec.T @ OPS[0] @ vec)**2 * (p[:, None] + p[None, :])
    keep = strength > 1e-13
    pole = (energy[None, :] - energy[:, None])[keep]
    strength = strength[keep]
    # discrete Matsubara sum, then its smooth high-frequency integral
    edge = 2 * np.pi * T * N_FREQ
    w = np.concatenate([(2 * np.arange(N_FREQ) + 1) * np.pi * T,
                        edge / leg_x])
    measure = np.concatenate([np.full(N_FREQ, 4 * T),
                              2 / np.pi * leg_w * edge / leg_x**2])
    g_ref = w * ((1 / (w[:, None]**2 + pole**2)) @ strength)
    y = 1 / g_ref - V**2 / w
    g_lat = 2 / (np.sqrt(1 + y * y) + y)
    integrand = np.log(g_lat / g_ref) + g_lat**2 / 8
    return (energy[0] - T * np.log(Z) + 2 * T * LN2
            + measure @ integrand)


# With U = 0 the functional must return the free band for every V
T_free = 0.02
x_free = EPS / B / (2 * T_free)
free_band = -2 * T_free * WEIGHT @ np.logaddexp(x_free, -x_free)
for V_test in (0.1, 0.35):
    assert abs(grand_potential(V_test, 0.0, T_free) - free_band) < 2e-6

V_GRID = np.geomspace(0.008, 0.6, 45)


def minima(U, T):
    values = np.array([grand_potential(V, U, T) for V in V_GRID])
    found = []
    for i in range(1, len(V_GRID) - 1):
        if values[i] < values[i - 1] and values[i] < values[i + 1]:
            fit = minimize_scalar(
                grand_potential, args=(U, T), method="bounded",
                bounds=(V_GRID[i - 1], V_GRID[i + 1]),
                options={"xatol": 1e-8})
            found.append((fit.x, fit.fun))
    return found


def phase_gap(U, T):
    found = minima(U, T)
    if len(found) < 2:
        return np.nan
    return found[-1][1] - found[0][1]


def functional_line(T):
    """U at which two coexisting minima are level; nan if none found.

    The scan in U is coarse and can step over a narrow coexistence range,
    so nan does not show that the first-order line has ended.
    """
    previous_U, previous = None, np.nan
    for U in np.arange(2.20, 2.93, 0.04):
        current = phase_gap(U, T)
        if previous < 0 < current:
            return brentq(phase_gap, previous_U, U, args=(T,), xtol=1e-9)
        previous_U, previous = U, current
    return np.nan


T0 = 0.003
U0 = functional_line(T0)
assert np.isfinite(U0)
slope_functional = (functional_line(1.05 * T0)
                    - functional_line(0.95 * T0)) / (0.10 * T0)
both = minima(U0, T0)
V_ins, V_met = both[0][0], both[-1][0]


def entropy_and_double(V):
    dT, dU = 0.01 * T0, 1e-3
    S = -(grand_potential(V, U0, T0 + dT)
          - grand_potential(V, U0, T0 - dT)) / (2 * dT)
    D = 0.25 + (grand_potential(V, U0 + dU, T0)
                - grand_potential(V, U0 - dU, T0)) / (2 * dU)
    return S, D


S_I, D_I = entropy_and_double(V_ins)
S_M, D_M = entropy_and_double(V_met)
slope_jumps = -(S_I - S_M) / (D_M - D_I)
assert D_M > D_I and S_I > S_M and slope_functional < 0
assert abs(S_I - LN2) < 0.1
assert abs(D_I * 8 * U0**2 - 1) < 0.12
assert abs(slope_functional / slope_jumps - 1) < 0.015
higher = [(T, functional_line(T)) for T in (0.006, 0.010, 0.015, 0.020)]

# ---------- sizes of neglected effects, with rough material inputs
T_NEEL, NEIGHBOURS = 160.0, 4    # K; rough
VOLUME_JUMP, GRUNEISEN = 0.01, 2.0
ATOMS_PER_V, EXPANSION = 2.5, 3e-5
V_DENSITY = 4e22                 # ions per cm3; rough
neel_unfrustrated = B**2 / (4 * U_EXAMPLE * KB)
J_rough = 4 * KB * T_NEEL / NEIGHBOURS
spin_loss = 3 * NEIGHBOURS / 64 * (J_rough / (KB * T_star))**2


def spin_pair_entropy(j):
    """Entropy per site of two spins; j = exchange / k_B T."""
    Z = 1 + 3 * np.exp(-j)
    return (np.log(Z) + 3 * j * np.exp(-j) / Z) / 2


J_reverse = KB * T_star * brentq(
    lambda j: spin_pair_entropy(j) - S_metal, 1e-6, 30)
phonon_entropy = 3 * ATOMS_PER_V * GRUNEISEN * VOLUME_JUMP
expansion_drift = U_EXAMPLE * 5 / 3 * EXPANSION
latent = KB * T_star * (LN2 - S_metal)
latent_volume = latent * E_CHARGE * V_DENSITY

print("GUTZWILLER EXAMPLE (rough Cr-doped V2O3 scales, spin exchange neglected)")
print(f"half-bandwidth B = {B:.2f} eV")
print(f"repulsion U = {U_EXAMPLE:.2f} eV")
print(f"T=0 band energy gain e0 = {E0:.4f} eV")
print(f"Brinkman-Rice U_BR = {U_BR:.4f} eV")
print(f"heating transition temperature = {T_star:.1f} K")
print(f"thermal energy there = {1e3*KB*T_star:.2f} meV")
print(f"F_M-F_I 30 K below = {1e3*gap_cold:.3f} meV/site")
print(f"F_M-F_I 30 K above = {1e3*gap_hot:.3f} meV/site")
print(f"metal double occupancy = {d_metal:.5f} per site")
print(f"metal hopping factor q = {q_metal:.4f}")
print(f"quasiparticle half-width qB = {q_metal*B:.4f} eV")
print(f"metal entropy = {S_metal:.4f} k_B/site")
print(f"free-spin entropy = {LN2:.4f} k_B/site")
print(f"slope from line = {1e3*slope_line:.4f} meV/K")
print(f"slope from Clapeyron = {1e3*slope_clapeyron:.4f} meV/K")
print(f"inverse slope dT/dU = {1e-3/slope_line:.4f} K/meV")
print(f"latent heat = {1e3*latent:.3f} meV/site")
print(f"latent heat, rough density = {latent_volume:.1f} J/cm3")
for T in (50.0, 100.0, 150.0, 200.0, 250.0):
    U_T = line_U(T)
    _, S_T, d_T, _ = metal_state(U_T, T)
    print(f"line at {T:.0f} K: U_c={U_T:.4f} eV, "
          f"S_M={S_T:.4f} k_B, D_M={d_T:.5f}")
print(f"5 K: 1-U_c/U_BR = {1-U_low/U_BR:.5f}; "
      f"square-root law = {root_law:.5f}")
print("EXACT HUBBARD DIMER, GRAND CANONICAL (t=1, U=4, k_B T=0.5)")
print(f"dS/dU = {dS_dU:.6f}; -dD/dT = {-dD_dT:.6f} k_B/t")
print("TWO-SITE FUNCTIONAL (energies in B, entropy in k_B)")
print(f"k_B T = {T0:.4f} B; transition U = {U0:.5f} B")
print(f"hybridization: metal {V_met:.4f} B, insulator {V_ins:.4f} B")
print(f"entropy: metal {S_M:.4f}, insulator {S_I:.4f} k_B")
print(f"double occupancy: metal {D_M:.5f}, insulator {D_I:.5f}")
print(f"dU/d(k_B T): line {slope_functional:.3f}, "
      f"Clapeyron {slope_jumps:.3f}")
for T, U in higher:
    label = f"U_c={U:.4f} B" if np.isfinite(U) else "none resolved; coarse U scan can miss one"
    print(f"k_B T={T:.3f} B: {label}")
print("NEGLECTED EFFECTS (material inputs are rough)")
print(f"unfrustrated mean-field Neel T = {neel_unfrustrated:.0f} K")
print(f"rough inputs: Neel T {T_NEEL:.0f} K, {NEIGHBOURS} neighbours")
print(f"mean-field exchange from these = {1e3*J_rough:.2f} meV")
print(f"spin entropy loss, second-order estimate = {spin_loss:.3f} k_B/site")
print(f"pair exchange reversing slope = {1e3*J_reverse:.1f} meV")
print(f"omitted virtual D in insulator = {B**2/(8*U_EXAMPLE**2):.5f}")
print(f"rough volume jump = {100*VOLUME_JUMP:.1f} %, "
      f"Grueneisen number = {GRUNEISEN:.1f}")
print(f"classical phonon entropy gain = {phonon_entropy:.3f} k_B/site")
print(f"rough volume expansion = {EXPANSION:.1e} 1/K")
print(f"equivalent U drift = {1e3*expansion_drift:.3f} meV/K")
print(f"extra entropy of spin 1 = {np.log(1.5):.3f} k_B/site")
print("ALL CHECKS PASSED")
```

Running it gives:

```
GUTZWILLER EXAMPLE (rough Cr-doped V2O3 scales, spin exchange neglected)
half-bandwidth B = 1.25 eV
repulsion U = 3.65 eV
T=0 band energy gain e0 = 0.5305 eV
Brinkman-Rice U_BR = 4.2441 eV
heating transition temperature = 211.8 K
thermal energy there = 18.25 meV
F_M-F_I 30 K below = -1.173 meV/site
F_M-F_I 30 K above = 1.044 meV/site
metal double occupancy = 0.03073 per site
metal hopping factor q = 0.2307
quasiparticle half-width qB = 0.2884 eV
metal entropy = 0.2626 k_B/site
free-spin entropy = 0.6931 k_B/site
slope from line = -1.2076 meV/K
slope from Clapeyron = -1.2076 meV/K
inverse slope dT/dU = -0.8281 K/meV
latent heat = 7.857 meV/site
latent heat, rough density = 50.4 J/cm3
line at 50 K: U_c=3.9381 eV, S_M=0.1081 k_B, D_M=0.01726
line at 100 K: U_c=3.8200 eV, S_M=0.1619 k_B, D_M=0.02331
line at 150 K: U_c=3.7337 eV, S_M=0.2083 k_B, D_M=0.02734
line at 200 K: U_c=3.6645 eV, S_M=0.2523 k_B, D_M=0.03019
line at 250 K: U_c=3.6067 eV, S_M=0.2965 k_B, D_M=0.03213
5 K: 1-U_c/U_BR = 0.02346; square-root law = 0.02373
EXACT HUBBARD DIMER, GRAND CANONICAL (t=1, U=4, k_B T=0.5)
dS/dU = -0.023020; -dD/dT = -0.023020 k_B/t
TWO-SITE FUNCTIONAL (energies in B, entropy in k_B)
k_B T = 0.0030 B; transition U = 2.68446 B
hybridization: metal 0.1351 B, insulator 0.0300 B
entropy: metal 0.1504, insulator 0.7107 k_B
double occupancy: metal 0.03148, insulator 0.01665
dU/d(k_B T): line -37.786, Clapeyron -37.773
k_B T=0.006 B: U_c=2.5931 B
k_B T=0.010 B: none resolved; coarse U scan can miss one
k_B T=0.015 B: none resolved; coarse U scan can miss one
k_B T=0.020 B: none resolved; coarse U scan can miss one
NEGLECTED EFFECTS (material inputs are rough)
unfrustrated mean-field Neel T = 1242 K
rough inputs: Neel T 160 K, 4 neighbours
mean-field exchange from these = 13.79 meV
spin entropy loss, second-order estimate = 0.107 k_B/site
pair exchange reversing slope = 55.0 meV
omitted virtual D in insulator = 0.01466
rough volume jump = 1.0 %, Grueneisen number = 2.0
classical phonon entropy gain = 0.150 k_B/site
rough volume expansion = 3.0e-05 1/K
equivalent U drift = 0.182 meV/K
extra entropy of spin 1 = 0.405 k_B/site
ALL CHECKS PASSED
```
